# Why the matched Compton amplitude acquires a spurious pole above spin one: test program

```python
"""
Result under test: for a particle of mass m and spin s = n/2 with minimal
three-point couplings, the opposite-helicity Compton amplitude matched to its
physical residues is (charge e = 1, hbar = c = 1)
    M = 2 z^(2-n) F^n / (S U),
which has no spurious pole for n <= 2 and a pole of order n-2 at z = 0 for n > 2.
Symbols: p + k3 + k4 = p' ; photon 3 has spinor label -, photon 4 label +
(both taken as incoming; with the vector storage below, physical helicity is opposite to the label);
S = 2 p.k3, U = 2 p.k4, T = 2 k3.k4 ; z = <3|p|4] ;
F = <31>[42] - <32>[41], a 2x2 matrix in the spin indices (final, initial).
Four-vectors are stored as 2x2 matrices v0 + v.sigma; metric (+,-,-,-).
"""
from math import comb
from types import SimpleNamespace
import numpy as np
from scipy.integrate import quad
from scipy.optimize import brentq

EPS = np.array([[0, 1], [-1, 0]], dtype=complex)
PAULI = [np.eye(2, dtype=complex), np.array([[0, 1], [1, 0]], dtype=complex),
         np.array([[0, -1j], [1j, 0]]), np.array([[1, 0], [0, -1]], dtype=complex)]
METRIC = np.diag([1.0, -1.0, -1.0, -1.0])
rng = np.random.default_rng(7)


def random_spinor():
    return rng.normal(size=2) + 1j * rng.normal(size=2)


def vector(matrix):
    return np.array([np.trace(s @ matrix) / 2 for s in PAULI])


def dot(v, w):
    return v @ METRIC @ w


def bracket(a, b):
    return a.T @ EPS @ b


def sandwich(a, matrix, b):
    return a.T @ EPS @ matrix @ EPS @ b


def close(x, y, tol=1e-8):
    scale = max(np.max(np.abs(x)), np.max(np.abs(y)), 1e-12)
    return np.max(np.abs(np.asarray(x) - np.asarray(y))) < tol * scale


def massive_spinors(P, m):
    """Columns L, Lt with P = L EPS Lt^T and det L = det Lt = m."""
    if np.allclose(P, P.conj().T):          # real momentum: unitary spin basis
        L = (P + m * np.eye(2)) / np.sqrt(np.trace(P) + 2 * m)
    else:                                   # complex momentum: analytic choice
        L = np.diag([1.0, m]).astype(complex)
    return L, (np.linalg.inv(EPS) @ np.linalg.inv(L) @ P).T


def build(P, l3, t3, l4, t4, m):
    """All invariants and spin matrices for one kinematic point."""
    k3, k4 = np.outer(l3, t3), np.outer(l4, t4)
    P2 = P + k3 + k4
    L1, T1 = massive_spinors(P, m)
    L2, T2 = massive_spinors(P2, m)
    first = np.outer(bracket(t4, T2), bracket(l3, L1))
    second = np.outer(bracket(l3, L2), bracket(t4, T1))
    return SimpleNamespace(
        P=P, P2=P2, k3=k3, k4=k4, l3=l3, t3=t3, l4=l4, t4=t4, m=m,
        L1=L1, T1=T1, L2=L2, T2=T2,
        S=-sandwich(l3, P, t3), U=-sandwich(l4, P, t4),
        T=bracket(l3, l4) * bracket(t3, t4),
        z=sandwich(l3, P, t4), zbar=sandwich(l4, P, t3),
        F=first - second, C=second / m**2, Cp=-first / m**2,
        KS=-sandwich(L2, P + k3, T1) / m**2,
        KU=sandwich(T2, (P + k4).T, L1) / m**2)


def polarization(lam, lamt, helicity, ref):
    if helicity < 0:
        return vector(np.sqrt(2) * np.outer(lam, ref) / bracket(lamt, ref))
    return vector(np.sqrt(2) * np.outer(ref, lamt) / bracket(lam, ref))


# ---------- Feynman-rule amplitudes for spins 0, 1/2, 1 ----------
def scalar_feynman(q, e3, e4):
    p, pf = vector(q.P), vector(q.P2)
    return (4 * dot(p, e3) * dot(pf, e4) / q.S
            + 4 * dot(p, e4) * dot(pf, e3) / q.U - 2 * dot(e3, e4))


def slash(v):
    space = sum(v[i] * PAULI[i] for i in (1, 2, 3))
    zero = np.zeros((2, 2))
    return np.block([[zero, v[0] * PAULI[0] - space], [v[0] * PAULI[0] + space, zero]])


def dirac_feynman(q, e3, e4):
    u = np.vstack([-EPS @ q.T1, q.L1])
    ubar = np.hstack([-q.T2.T, q.L2.T @ EPS])
    one = q.m * np.eye(4)
    s3, s4 = slash(e3), slash(e4)
    inner = (s4 @ (slash(vector(q.P + q.k3)) + one) @ s3 / q.S
             + s3 @ (slash(vector(q.P + q.k4)) + one) @ s4 / q.U)
    return ubar @ inner @ u


def vector_feynman(q, e3, e4, a, b, g_factor):
    """Charged massive vector field with gyromagnetic ratio g_factor."""
    p, k3, k4 = vector(q.P), vector(q.k3), vector(q.k4)
    E1 = vector(np.sqrt(2) * np.outer(q.L1 @ a, q.T1 @ a) / q.m)
    E2 = vector(-np.sqrt(2) * np.outer(q.L2 @ b, q.T2 @ b) / q.m)
    low = lambda v: METRIC @ v

    def vertex(r, k, e):
        return (dot(2 * r + k, e) * np.eye(4) - np.outer(e, low(r + k))
                - np.outer(r, low(e))
                - (g_factor - 1) * (np.outer(e, low(k)) - np.outer(k, low(e))))

    def inverse_kinetic(r):
        return np.linalg.inv(-(dot(r, r) - q.m**2) * np.eye(4) + np.outer(r, low(r)))

    total = (-2 * dot(e3, e4) * np.eye(4) + np.outer(e4, low(e3)) + np.outer(e3, low(e4))
             - vertex(p + k3, k4, e4) @ inverse_kinetic(p + k3) @ vertex(p, k3, e3)
             - vertex(p + k4, k3, e3) @ inverse_kinetic(p + k4) @ vertex(p, k4, e4))
    return -low(E2) @ total @ E1


# ---------- symmetric spin tensors ----------
def sym_basis(n):
    basis = np.zeros((2**n, n + 1))
    for i in range(2**n):
        ones = bin(i).count("1")
        basis[i, ones] = 1 / np.sqrt(comb(n, ones))
    return basis


def sym_product(matrices):
    full = np.eye(1, dtype=complex)
    for matrix in matrices:
        full = np.kron(full, matrix)
    basis = sym_basis(len(matrices))
    return basis.T @ full @ basis


def sym_vector(a, n):
    full = np.ones(1, dtype=complex)
    for _ in range(n):
        full = np.kron(full, a)
    return sym_basis(n).T @ full


# ---------- amplitudes contracted with spin wavefunctions a (in), b (out) ----------
def matched(q, n, a, b):
    return 2 * (b @ q.F @ a)**n * q.z**(2 - n) / (q.S * q.U)


def completed(q, n, a, b):
    """Local amplitude for n > 2 without the spurious pole."""
    f, c, ks, ku = (b @ X @ a for X in (q.F, q.C, q.KS, q.KU))
    r = n - 2
    tail = sum(ku**(j + 1) * ks**(r - 1 - j) for j in range(r))
    return 2 * (f**2 * ks**r / (q.S * q.U) + f * c * tail / q.U)


def glued_residue(q, channel, n, a, b):
    """Product of two on-shell three-point amplitudes, summed over spin states."""
    e3 = polarization(q.l3, q.t3, -1, random_spinor())
    e4 = polarization(q.l4, q.t4, +1, random_spinor())
    p, pf = vector(q.P), vector(q.P2)
    if channel == "S":
        LP, TP = massive_spinors(q.P + q.k3, q.m)
        right, left = bracket(TP, q.T1) / q.m, bracket(q.L2, LP) / q.m
        scalar = 4 * dot(p, e3) * dot(pf, e4)
    else:
        LP, TP = massive_spinors(q.P + q.k4, q.m)
        right, left = bracket(LP, q.L1) / q.m, bracket(q.T2, TP) / q.m
        scalar = 4 * dot(p, e4) * dot(pf, e3)
    chain = sym_product([left] * n) @ sym_product([-EPS] * n) @ sym_product([right] * n)
    return scalar * (sym_vector(b, n) @ chain @ sym_vector(a, n))


# ---------- complex kinematics with chosen invariants ----------
M_TEST = 1.3
momentum = np.array([0.3, -0.4, 0.5])
P_TEST = (np.sqrt(M_TEST**2 + momentum @ momentum) * PAULI[0]
          + sum(momentum[i] * PAULI[i + 1] for i in range(3)))
L3_TEST, L4_TEST = np.array([1.0, 0.3 + 0.2j]), np.array([0.4 - 0.5j, 1.1])


def complex_point(z, zbar, S=None, U=None):
    m2 = M_TEST**2
    if S is None:
        S = (z * zbar - m2 * U) / (U + m2)
    else:
        U = (z * zbar - m2 * S) / (S + m2)
    row3, row4 = L3_TEST @ EPS @ P_TEST @ EPS, L4_TEST @ EPS @ P_TEST @ EPS
    t3 = np.linalg.solve(np.array([-row3, row4]), np.array([S, zbar]))
    t4 = np.linalg.solve(np.array([row3, -row4]), np.array([z, U]))
    return build(P_TEST, L3_TEST, t3, L4_TEST, t4, M_TEST)


def lab_point(omega, theta, m=1.0):
    omega_out = omega / (1 + omega * (1 - np.cos(theta)) / m)
    l3 = np.sqrt(2 * omega) * np.array([1, 0], dtype=complex)
    l4 = np.sqrt(2 * omega_out) * np.array([np.cos(theta / 2), np.sin(theta / 2)], dtype=complex)
    return build(m * np.eye(2, dtype=complex), l3, l3.conj(), l4, -l4.conj(), m), omega_out


# ---------- tests: identities and Feynman rules ----------
a, b = random_spinor(), random_spinor()
Z0, W0 = 0.8 + 0.3j, 0.7 - 0.2j
worst_feynman = 0.0
for q in (complex_point(Z0, W0, U=0.9), complex_point(-0.5j, 1.1, S=0.6 + 0.4j),
          lab_point(0.7, 1.9)[0]):
    assert close(np.linalg.det(q.P2), q.m**2) and abs(q.S + q.U + q.T) < 1e-10
    assert close(q.F, q.z * q.KS + q.S * q.C)
    assert close(q.F, q.z * q.KU + q.U * q.Cp)
    assert close(np.linalg.det(q.F), q.z**2)
    assert close(q.z * q.zbar, q.S * q.U - q.m**2 * q.T)
    e3 = polarization(q.l3, q.t3, -1, random_spinor())
    e4 = polarization(q.l4, q.t4, +1, random_spinor())
    pairs = [(scalar_feynman(q, e3, e4), matched(q, 0, a, b)),
             (b @ dirac_feynman(q, e3, e4) @ a, matched(q, 1, a, b)),
             (vector_feynman(q, e3, e4, a, b, 2), matched(q, 2, a, b))]
    for direct, formula in pairs:
        assert close(direct, formula)
        worst_feynman = max(worst_feynman, abs(direct / formula - 1))
    g1_mismatch = abs(vector_feynman(q, e3, e4, a, b, 1) / matched(q, 2, a, b) - 1)
    assert g1_mismatch > 1e-3
    # equal helicities: no sandwich in the denominator at any spin
    e3 = polarization(q.l3, q.t3, +1, random_spinor())
    base = -2 * q.m**2 * bracket(q.t3, q.t4)**2 / (q.S * q.U)
    factor = b @ bracket(q.L2, q.L1) @ a / q.m
    assert close(scalar_feynman(q, e3, e4), base)
    assert close(b @ dirac_feynman(q, e3, e4) @ a, base * factor)
    assert close(vector_feynman(q, e3, e4, a, b, 2), base * factor**2)

# ---------- tests: residues on physical poles, contour against state sum ----------
phases = np.exp(2j * np.pi * np.arange(32) / 32)
worst_residue = 0.0
for channel in ("S", "U"):
    pole = complex_point(Z0, W0, **{channel: 0.0})
    ring = [complex_point(Z0, W0, **{channel: 0.05 * ph}) for ph in phases]
    for n in range(6):
        target = glued_residue(pole, channel, n, a, b)
        forms = [matched] if n <= 2 else [matched, completed]
        for form in forms:
            residue = np.mean([getattr(q, channel) * form(q, n, a, b) for q in ring])
            assert close(residue, target, 1e-7)
            worst_residue = max(worst_residue, abs(residue / target - 1))
    # equal helicities: the spin factor is the same on both poles
    LP = massive_spinors(pole.P + (pole.k3 if channel == "S" else pole.k4), M_TEST)[0]
    chain = bracket(pole.L2, LP) @ (-EPS) @ bracket(LP, pole.L1) / M_TEST**2
    assert close(chain, bracket(pole.L2, pole.L1) / M_TEST)

# ---------- tests: order of the pole at z = 0 from Laurent coefficients ----------
ring = [complex_point(0.1 * ph, W0, U=0.9) for ph in phases]
pole_order = {}
for n in range(6):
    values = np.array([matched(q, n, a, b) for q in ring])
    zs = np.array([q.z for q in ring])
    sizes = [abs(np.mean(zs**k * values)) / np.max(np.abs(zs**k * values)) for k in range(1, 6)]
    pole_order[n] = max([k for k, size in zip(range(1, 6), sizes) if size > 1e-8], default=0)
    assert pole_order[n] == max(0, n - 2)
    if n > 2:
        values = np.array([completed(q, n, a, b) for q in ring])
        for k in range(1, 6):
            assert abs(np.mean(zs**k * values)) < 1e-9 * np.max(np.abs(zs**k * values))


# ---------- laboratory-frame spin averages ----------
def average_matched(q, n):
    tensor = q.z**(2 - n) * sym_product([q.F] * n) / (q.S * q.U)
    return np.sum(np.abs(tensor)**2) / (n + 1)


def completed_tensor(q):
    return (sym_product([q.F, q.F, q.KS]) / (q.S * q.U)
            + sym_product([q.F, q.C, q.KU]) / q.U)


def rapidity(omega, theta):
    omega_out = omega / (1 + omega * (1 - np.cos(theta)))
    return 2 * np.arcsinh(np.sqrt(omega * omega_out) * np.sin(theta / 2) * np.tan(theta / 2))


def average_closed(n, omega, theta):
    eta = rapidity(omega, theta)
    return np.cos(theta / 2)**4 * sum(np.exp((n - 2 * j) * eta) for j in range(n + 1)) / (n + 1)


OMEGA = 1.0
for theta in (0.6, 1.7, 2.9):
    q, out = lab_point(OMEGA, theta)
    assert close(abs(q.z)**2, 4 * OMEGA * out * np.cos(theta / 2)**2)
    for n in range(5):
        assert close(average_matched(q, n), average_closed(n, OMEGA, theta))
    singular = np.linalg.svd(q.F / q.z, compute_uv=False)
    assert close(singular[0], np.exp(rapidity(OMEGA, theta) / 2))
    e4 = polarization(q.l4, q.t4, +1, random_spinor())
    total = sum(np.sum(np.abs(dirac_feynman(q, polarization(q.l3, q.t3, h, random_spinor()), e4))**2)
                for h in (-1, 1)) / 8
    klein_nishina = (OMEGA / out + out / OMEGA - np.sin(theta)**2) / 2
    assert close(total, klein_nishina)

exponents = []
angles = np.radians([179.8, 179.9])
for n in range(5):
    logs = [np.log(average_matched(lab_point(OMEGA, t)[0], n)) for t in angles]
    exponents.append((logs[1] - logs[0]) / np.diff(np.log(np.cos(angles / 2)))[0])
    assert abs(exponents[-1] - (4 - 2 * n)) < 0.01

back, omega_back = lab_point(OMEGA, np.pi)
flip = abs(back.F[1, 1])
others = max(abs(back.F[0, 0]), abs(back.F[0, 1]), abs(back.F[1, 0]))
assert close(flip, 2 * (OMEGA - omega_back)) and others < 1e-12
back_tensor = completed_tensor(back)
assert abs(back_tensor[3, 3]) < 1e-12 < np.max(np.abs(back_tensor))
assert close(average_matched(back, 2), (4 * OMEGA * omega_back)**2 / 3)


# cross section of the spin-3/2 residue-matched form, in units of (e^2/4 pi m)^2
def slice_cross_section(lower, upper):
    def integrand(t):
        x = np.exp(t)                       # x = 1 + cos(theta)
        theta = np.pi - 2 * np.arcsin(np.sqrt(x / 2))
        out = OMEGA / (1 + OMEGA * (2 - x))
        return 2 * np.pi * x * (out / OMEGA)**2 * average_closed(3, OMEGA, theta)
    return quad(integrand, np.log(lower), np.log(upper))[0]


slices = [slice_cross_section(10.0**(-k - 1), 10.0**(-k)) for k in (2, 4, 6)]
limit = np.pi * np.log(10) * (omega_back / OMEGA)**2 * (4 * OMEGA * omega_back)**3
assert abs(slices[-1] / limit - 1) < 1e-4


def width_degrees(omega):
    root = brentq(lambda t: np.sinh(rapidity(omega, t) / 2) - 1, 0.5, np.pi - 1e-9)
    return 180 - np.degrees(root)


# ---------- output ----------
print("Units: hbar = c = m = 1; R = spin-averaged |M|^2/(4 e^4), dimensionless")
print(f"Largest relative deviation, Feynman rules vs form (s=0,1/2,1): {worst_feynman:.1e}")
print(f"Relative mismatch for a spin-1 particle with g=1 (lab, omega=0.7 m, theta=1.9 rad): {g1_mismatch:.3f}")
print(f"Largest relative deviation of residues, s=0 to 5/2: {worst_residue:.1e}")
for n in range(6):
    print(f"Order of pole at z=0, s={n / 2}: {pole_order[n]}")
print(f"Incoming photon energy omega: {OMEGA:.3f} m")
print(f"Backscattered photon energy omega': {omega_back:.5f} m")
print(f"Flip entry of |F| at 180 deg: {flip:.5f} m^2; largest other entry: {others:.1e} m^2")
for degrees in (60, 120, 170, 179):
    theta = np.radians(degrees)
    q, out = lab_point(OMEGA, theta)
    print(f"theta={degrees} deg: omega'={out:.5f} m, |z|={abs(q.z):.5f} m^2, eta={rapidity(OMEGA, theta):.4f}")
    print("  R for s=0,1/2,1,3/2,2: " + ", ".join(f"{average_matched(q, n):.4e}" for n in range(5)))
    local = np.sum(np.abs(completed_tensor(q))**2) / 4
    print(f"  R of local completion, s=3/2: {local:.4e}")
print("theta=180 deg: R for s=0,1/2,1: " + ", ".join(f"{average_matched(back, n):.4e}" for n in range(3)))
print(f"  R of local completion, s=3/2: {np.sum(np.abs(back_tensor)**2) / 4:.4e}")
print(f"  Its full-flip component (amplitude/2e^2): {abs(back_tensor[3, 3]):.1e}")
for n in range(5):
    print(f"Exponent of cos(theta/2) in R near 180 deg, s={n / 2}: {exponents[n]:.4f}")
print("Cross section of s=3/2 form per decade of 1+cos(theta), in (e^2/4 pi m)^2:")
for k, value in zip((2, 4, 6), slices):
    print(f"  from 1e-{k + 1} to 1e-{k}: {value:.5f}")
print(f"  limiting value per decade: {limit:.5f}")
for omega in (1.0, 0.01):
    print(f"Angle from backward where sinh(eta/2)=1, omega={omega} m: {width_degrees(omega):.3f} deg")
print("ALL CHECKS PASSED")
```

Printed output:

```
Units: hbar = c = m = 1; R = spin-averaged |M|^2/(4 e^4), dimensionless
Largest relative deviation, Feynman rules vs form (s=0,1/2,1): 7.2e-14
Relative mismatch for a spin-1 particle with g=1 (lab, omega=0.7 m, theta=1.9 rad): 0.593
Largest relative deviation of residues, s=0 to 5/2: 3.1e-12
Order of pole at z=0, s=0.0: 0
Order of pole at z=0, s=0.5: 0
Order of pole at z=0, s=1.0: 0
Order of pole at z=0, s=1.5: 1
Order of pole at z=0, s=2.0: 2
Order of pole at z=0, s=2.5: 3
Incoming photon energy omega: 1.000 m
Backscattered photon energy omega': 0.33333 m
Flip entry of |F| at 180 deg: 1.33333 m^2; largest other entry: 8.2e-17 m^2
theta=60 deg: omega'=0.66667 m, |z|=1.41421 m^2, eta=0.4671
  R for s=0,1/2,1,3/2,2: 5.6250e-01, 6.2500e-01, 7.3843e-01, 9.1821e-01, 1.1893e+00
  R of local completion, s=3/2: 1.9676e+00
theta=120 deg: omega'=0.40000 m, |z|=0.63246 m^2, eta=1.6892
  R for s=0,1/2,1,3/2,2: 6.2500e-02, 1.7500e-01, 6.3250e-01, 2.5690e+00, 1.1130e+01
  R of local completion, s=3/2: 1.5672e+00
theta=170 deg: omega'=0.33503 m, |z|=0.10089 m^2, eta=5.1690
  R for s=0,1/2,1,3/2,2: 5.7701e-05, 5.0705e-03, 5.9408e-01, 7.8306e+01, 1.1010e+04
  R of local completion, s=3/2: 1.5791e+00
theta=179 deg: omega'=0.33335 m, |z|=0.01008 m^2, eta=9.7705
  R for s=0,1/2,1,3/2,2: 5.7992e-09, 5.0769e-05, 5.9261e-01, 7.7820e+03, 1.0900e+08
  R of local completion, s=3/2: 1.5802e+00
theta=180 deg: R for s=0,1/2,1: 1.4058e-65, 2.4996e-33, 5.9259e-01
  R of local completion, s=3/2: 1.5802e+00
  Its full-flip component (amplitude/2e^2): 9.4e-17
Exponent of cos(theta/2) in R near 180 deg, s=0.0: 4.0000
Exponent of cos(theta/2) in R near 180 deg, s=0.5: 2.0000
Exponent of cos(theta/2) in R near 180 deg, s=1.0: 0.0000
Exponent of cos(theta/2) in R near 180 deg, s=1.5: -2.0000
Exponent of cos(theta/2) in R near 180 deg, s=2.0: -4.0000
Cross section of s=3/2 form per decade of 1+cos(theta), in (e^2/4 pi m)^2:
  from 1e-3 to 1e-2: 1.91203
  from 1e-5 to 1e-4: 1.90526
  from 1e-7 to 1e-6: 1.90519
  limiting value per decade: 1.90519
Angle from backward where sinh(eta/2)=1, omega=1.0 m: 57.644 deg
Angle from backward where sinh(eta/2)=1, omega=0.01 m: 1.135 deg
ALL CHECKS PASSED
```
